# Donor freeze-out energy with and without compensation

## 1. The simplest case: donors and nothing else

Take a semiconductor with $N_D$ donors per unit volume and no acceptors. Each donor can bind one electron at an energy $E_d$ below the conduction-band edge. At low temperature nearly all the electrons are bound, and a few, $n$ per unit volume, are in the band.

Every free electron has left one empty donor behind, so the density of empty donors is also $n$. Free electrons are captured at a rate proportional to (free electrons) × (empty donors) $=n^2$. They are released at a rate proportional to the number of occupied donors, nearly $N_D$, times a factor whose main temperature dependence is $e^{-E_d/kT}$. In equilibrium the two rates balance:

$$n^2\propto N_D\,e^{-E_d/kT}\quad\Rightarrow\quad n\propto e^{-E_d/2kT}.$$

The half comes from the square, and the square arises because each electron creates its own empty site.

Now add acceptors, $N_A$ per unit volume, which take electrons from the donors and keep them. There are then at least $N_A$ empty donors at any temperature. If $n\ll N_A$, the density of empty donors is practically the constant $N_A$, and the balance reads $nN_A\propto e^{-E_d/kT}$. The square has gone, and the full $E_d$ appears.

The rest of these notes puts in the prefactors, finds the conditions for each regime, and shows what happens between them.

## 2. Assumptions and the mass-action law

Energies are measured from the band edge, so the donor level is at $-E_d$. I write $\beta=1/kT$ and $\mu$ for the chemical potential. The assumptions are:

- All donors have the same level and do not interact.
- A donor holds at most one electron, in $g=2$ spin states. Excited donor states are left out until section 8.
- The acceptor levels lie far below $\mu$, so all acceptors are filled, and $N_A<N_D$.
- The band is parabolic with mass $m$, and the free electrons are nondegenerate, $n\ll N_c$, with $N_c$ defined below.

**Donors.** An empty donor has grand-canonical weight 1. A donor with one electron has weight $g\,e^{\beta(\mu+E_d)}$, because the electron's energy is $-E_d$. The ratio of empty to occupied donors is therefore

$$\frac{N_D^+}{N_D^0}=\frac{1}{g}\,e^{-\beta(\mu+E_d)}. \tag{1}$$

**Band.** The density of states is $\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}\sqrt E$. For a nondegenerate gas the occupation is $e^{-\beta(E-\mu)}$. With $\int_0^\infty\sqrt E\,e^{-\beta E}dE=\frac{\sqrt\pi}{2}(kT)^{3/2}$,

$$n=\frac{1}{4\pi^{3/2}}\left(\frac{2mkT}{\hbar^2}\right)^{3/2}e^{\beta\mu}=N_c\,e^{\beta\mu},\qquad N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}. \tag{2}$$

**Product.** Multiplying (1) by (2) removes $\mu$:

$$\frac{n\,N_D^+}{N_D^0}=n_1,\qquad n_1=\frac{N_c}{g}\,e^{-\beta E_d}. \tag{3}$$

**Neutrality.** The negative charges are free electrons and filled acceptors, and the positive charges are empty donors. Hence $N_D^+=n+N_A$ and $N_D^0=N_D-N_A-n$, so that

$$\frac{n\,(n+N_A)}{N_D-N_A-n}=n_1. \tag{4}$$

Equation (4) can be checked without a chemical potential by counting the ways to distribute a fixed number of electrons over donors and band orbitals. For 200,000 donors, no acceptors and $n_1=5$ (all as numbers, not densities), the count gives a mean of 997.2 free electrons and (4) gives 997.5. With 20,000 acceptors the two values are 44.886 and 44.888.

**Solution.** Equation (4) is the quadratic $n^2+(N_A+n_1)n-n_1(N_D-N_A)=0$. Its positive root, multiplied above and below by the conjugate sum so that no nearly equal numbers are subtracted, is

$$n=\frac{2n_1(N_D-N_A)}{N_A+n_1+\sqrt{(N_A+n_1)^2+4n_1(N_D-N_A)}}. \tag{5}$$

## 3. The activation energy at any temperature

Define the local activation energy as the slope of an Arrhenius plot,

$$E_a=-\frac{d\ln n}{d\beta}.$$

All temperature dependence in (4) enters through $n_1$. Since $N_c\propto\beta^{-3/2}$,

$$-\frac{d\ln n_1}{d\beta}=E_d+\frac{3}{2\beta}=E_d+\tfrac32kT. \tag{6}$$

Next take the logarithm of (4) and differentiate with respect to $\ln n$, using $d/d\ln n=n\,d/dn$:

$$\frac{d\ln n_1}{d\ln n}=1+\frac{n}{n+N_A}+\frac{n}{N_D-N_A-n}.$$

The last sign is positive because $N_D-N_A-n$ stands in the denominator and itself decreases with $n$. Calling the inverse of this derivative $s$,

$$E_a=s\left(E_d+\tfrac32kT\right),\qquad \frac1s=1+\frac{n}{n+N_A}+\frac{n}{N_D-N_A-n}. \tag{7}$$

Each term has a meaning. The 1 is the free electron's own factor in the product. The second term is the fractional growth of the empty donors when $n$ grows. The third is the fractional loss of occupied donors, which becomes large when the donors are nearly exhausted.

Both fractions increase with $n$, and $n$ increases with temperature. On heating, $s$ therefore falls steadily from 1 towards 0 if $N_A>0$, and from $\tfrac12$ towards 0 if $N_A=0$.

## 4. The two regimes

**Compensated:** $n\ll N_A$ and $n\ll N_D-N_A$. Both fractions in (7) are small, and $s\to1$. Equation (4) becomes $nN_A/(N_D-N_A)=n_1$, so

$$n\simeq\frac{N_D-N_A}{gN_A}\,N_c\,e^{-E_d/kT},\qquad E_a\simeq E_d+\tfrac32kT. \tag{8}$$

**Uncompensated in effect:** $N_A\ll n\ll N_D$. The second term of $1/s$ tends to 1 and the third to 0, so $s\to\tfrac12$. Equation (4) becomes $n^2/N_D=n_1$, so

$$n\simeq\sqrt{\frac{N_DN_c}{g}}\;e^{-E_d/2kT},\qquad E_a\simeq\tfrac12E_d+\tfrac34kT. \tag{9}$$

The thermal terms come from $N_c\propto T^{3/2}$ in (8) and $\sqrt{N_c}\propto T^{3/4}$ in (9). To read $E_d$ or $E_d/2$ from a plot, one must therefore plot $\ln(n/T^{3/2})$ in the first regime and $\ln(n/T^{3/4})$ in the second.

**The order of limits.** Suppose $N_A$ is tiny but not zero. As $T\to0$, $n$ falls exponentially while $N_A$ stays fixed, so eventually $n\ll N_A$. The last slope on cooling is then $E_d$, however few acceptors there are. Within this model the half slope survives down to $T=0$ only if $N_A=0$. Otherwise it belongs to an intermediate range of temperature.

## 5. Where the chemical potential sits

Putting (8) and (9) into $\mu=kT\ln(n/N_c)$ gives

$$\mu\simeq-E_d+kT\ln\frac{N_D-N_A}{gN_A}\quad\text{(compensated)}, \tag{10}$$

$$\mu\simeq-\frac{E_d}{2}+\frac{kT}{2}\ln\frac{N_D}{gN_c}\quad\text{(uncompensated)}. \tag{11}$$

With compensation the donor level is partly filled at $T=0$, and a partly filled level pins $\mu$. Without compensation the donor level is full and the band is empty. The chemical potential then goes midway between them, as it does between the valence and conduction bands of an intrinsic semiconductor.

The link to the slope follows from differentiating $\ln n=\ln N_c+\beta\mu$ and using $\beta\,d/d\beta=-T\,d/dT$:

$$E_a=\tfrac32kT-\mu+T\frac{d\mu}{dT}. \tag{12}$$

The terms of $\mu$ proportional to $T$ cancel in $-\mu+T\,d\mu/dT$. In (10) this leaves $E_d$. In (11) the factor $N_c\propto T^{3/2}$ adds a term $-\tfrac34kT\ln T$ to $\mu$, which does not cancel and leaves $E_d/2-\tfrac34kT$; adding $\tfrac32kT$ returns (9). Apart from terms of order $kT$, what an Arrhenius plot shows at low temperature is thus the depth of $\mu$ at $T=0$: $E_d$ in one case, $E_d/2$ in the other.

## 6. How wide is the half-slope range?

By (9), the condition $N_A\ll n\ll N_D$ with $n\simeq\sqrt{n_1N_D}$ means

$$\frac{N_A^2}{N_D}\ll n_1\ll N_D. \tag{13}$$

The geometric mean of the two ends is $N_A$, which suggests that the centre lies at $n_1=N_A$. Equation (7) confirms it. For $s=\tfrac12$ the two fractions must add to 1:

$$\frac{n}{N_D-N_A-n}=1-\frac{n}{n+N_A}=\frac{N_A}{n+N_A}.$$

Multiplying by $n+N_A$ turns the left side into the left side of (4), so $n_1=N_A$. Clearing both denominators instead gives $n^2+2N_An=N_A(N_D-N_A)$. Adding $N_A^2$ to both sides,

$$(n+N_A)^2=N_AN_D\quad\Rightarrow\quad n=\sqrt{N_AN_D}-N_A. \tag{14}$$

This is positive for every $N_A<N_D$, so even a heavily compensated sample passes through $s=\tfrac12$. The question is whether it stays there. Let $r=\sqrt{N_A/N_D}$. At the point (14),

$$n=N_Dr(1-r),\quad n+N_A=N_Dr,\quad N_D-N_A-n=N_D(1-r).$$

The derivatives of the two fractions with respect to $\ln n$ are

$$\frac{nN_A}{(n+N_A)^2}=r(1-r),\qquad \frac{n(N_D-N_A)}{(N_D-N_A-n)^2}=\frac{r(1-r)(1-r^2)}{(1-r)^2}=r(1+r).$$

Their sum is $2r$. Since $ds=-s^2\,d(1/s)$ and $s^2=\tfrac14$,

$$\frac{ds}{d\ln n}=-\frac12\sqrt{\frac{N_A}{N_D}}. \tag{15}$$

A plateau needs $\sqrt{N_A/N_D}\ll1$. The square root makes this demanding: 10% compensation gives $r=0.32$, which is not small.

The plateau's lower end can be marked by $n=N_A$. Equation (4) then gives $n_1=2N_A^2/(N_D-2N_A)$, for $N_A<N_D/2$. Equation (7) gives $1/s=\tfrac32+N_A/(N_D-2N_A)$, so $s\simeq\tfrac23$ for weak compensation.

## 7. A worked example

The parameters are $m=0.28\,m_e$, relative permittivity 10, $E_d=40$ meV and $N_D=10^{16}$ cm⁻³. These are held fixed while $N_A$ takes the values $10^{15}$, $10^{12}$ and 0 cm⁻³.

**At 40 K.** Here $kT=3.447$ meV and $N_c=1.81\times10^{17}$ cm⁻³, so

$$n_1=\frac{1.81\times10^{17}}{2}\,e^{-40/3.447}=8.26\times10^{11}\ \text{cm}^{-3}.$$

For $N_A=10^{15}$ cm⁻³, (8) gives $n\simeq9n_1=7.43\times10^{12}$ cm⁻³. The full solution of neutrality, with the Fermi–Dirac integral for the band, gives $7.37\times10^{12}$ cm⁻³. The fractions in (7) are 0.0073 and 0.0008, so $s=0.992$ and

$$E_a=0.992\,(40+5.17)=44.8\ \text{meV}.$$

For $N_A=0$, (9) gives $n\simeq\sqrt{8.26\times10^{11}\times10^{16}}=9.09\times10^{13}$ cm⁻³, against $9.05\times10^{13}$ cm⁻³ from the full solution. The slope is $E_a=22.5$ meV. Acceptors amounting to a tenth of the donors have lowered $n$ by a factor of 12. At 20 K the factor is about 6800.

**Arrhenius fits from 25 to 40 K.** Straight lines through the full solution have these slopes in meV:

| $N_A$ (cm⁻³) | $\ln n$ | $\ln(n/T^{3/4})$ | $\ln(n/T^{3/2})$ |
|---|---|---|---|
| 0 | 22.0 | 20.0 | 18.0 |
| $10^{12}$ | 23.2 | 21.2 | 19.2 |
| $10^{15}$ | 44.0 | 42.0 | 40.0 |

The matching power of $T$ recovers 20 meV in the first row and 40 meV in the last. Leaving the power out costs 2 meV and 4 meV, which is 10% in both cases.

**The turnover.** For $N_A=10^{12}$ cm⁻³, $r=0.01$. The slope factor is $\tfrac12$ at 40.6 K, and it stays between 0.55 and 0.45 from 27.5 to 73.5 K. Cooling brings $n$ down to $N_A$ at 24.2 K, where $s=0.667$. At 20 K, $s=0.975$ and $E_a$ has risen to 41.5 meV. The middle row of the table lies slightly above the first because the fit range begins close to this turnover.

For $N_A=10^{15}$ cm⁻³, $s=\tfrac12$ occurs at 82.9 K, with $n=2.2\times10^{15}$ cm⁻³. The range between 0.55 and 0.45 runs only from 76 to 91 K. This is a passage towards exhaustion, not a plateau. These temperatures hold for the ground level alone. With the second shell of section 8 included and $s$ read as $E_a/(E_d+\tfrac32kT)$, 82.9 K becomes 81 K, the range 76–91 K becomes 75–88.5 K, and the upper end 73.5 K of the plateau above becomes 71 K; the third shell shifts them by about as much again.

**Reading a measured slope.** A slope near 20 meV over a limited range may mean a donor about 40 meV deep without effective compensation or one about 20 meV deep with it. The exact depth depends on which power of $T$ is divided out, and that choice already assumes a regime. Cooling further separates them if the acceptor density is high enough for the turnover to be reached: the first steepens towards 40 meV, and the second settles near 20 meV.

## 8. What the model leaves out

The sizes below are for the same example.

*Degeneracy.* At 50 K with $N_A=0$, $n/N_c=1.3\times10^{-3}$. At the temperatures sampled between 15 and 60 K, (5) and (7) differ from the full solution by at most 0.04% in $n$ and 0.03% in $E_a$.

*Excited donor states.* For a hydrogen-like donor the second shell has four times as many states as the ground level and lies $\tfrac34E_d$ above it. Its weight relative to the ground level is $4e^{-3E_d/4kT}$: $7\times10^{-4}$ at 40 K, but 1.25 at 300 K. For $N_A=10^{15}$ cm⁻³ this shell alone lowers $n/(N_D-N_A)$ at 300 K from 0.98 to 0.95. Counted the same way, the third shell brings it to about 0.9, and the sum over shells does not converge. This counting overstates the loss: at 300 K these shells are bound by 10 and 4.4 meV, less than $kT=26$ meV, screening by the free electrons weakens them further, and the states they take from the band have not been removed from $N_c$. A sum with those weakly bound contributions subtracted, $\sum_j j^2\,(e^{y_j}-1-y_j)$ with $y_j=E_d/j^2kT$ (the Planck–Larkin form), gives 0.98. At room temperature the small occupied fraction therefore depends on where the line between bound and free is drawn, and the model does not fix it.

*Interaction between donors.* The mean spacing $N_D^{-1/3}$ is 46 nm, and the Coulomb energy at that distance is 3.1 meV, 8% of $E_d$. If $E_d$ fell by this amount, $n$ at 40 K in the compensated film would rise by a factor of 2.4. The density is thus much more sensitive than the slope. The donor radius is 1.9 nm, and a rough Mott criterion puts the loss of separate donor levels near $2\times10^{18}$ cm⁻³, far above $N_D$.

*Hopping.* In a compensated sample electrons can also move from occupied to empty donors. A hop of length $R$ carries an overlap factor $e^{-2R/a}$, where $a$ is the donor radius. For hops to link up across the sample, a sphere of radius $R$ must hold about 2.7 donors on average, a numerical result of percolation theory. Then $\frac{4\pi}{3}N_DR^3=2.7$ gives $R=0.86\,N_D^{-1/3}=40$ nm, and the factor is about $e^{-42}$. The Coulomb energy is taken as a rough activation energy for this path. Comparing exponents alone, it overtakes band conduction at

$$kT\simeq\frac{40-3.1}{42.4}\ \text{meV}=0.87\ \text{meV},\qquad T\simeq10\ \text{K}.$$

Below that, the conductivity no longer follows the free-electron density.

*Mobility.* Conductivity is proportional to $n$ times the mobility. A mobility varying as $T^p$ adds $p\,kT$ to the conductivity slope, because $-d\ln T/d\beta=kT$. For $p=\tfrac32$ at 32 K this is 4.1 meV, which is 10% of $E_d$ but 20% of $E_d/2$.

*Field and mass.* A field of 10 V/cm lowers the escape barrier of an isolated Coulomb centre by 0.8 meV. The top of that barrier lies about 380 nm from the centre, far beyond the neighbouring donors, so for this example the figure is only a rough scale. A 10% larger mass raises $n$ in the compensated regime by 15% through $N_c$, and leaves the slope unchanged if $E_d$ is held fixed.

## 9. Real oxide films

The example lies in the rough range of lightly silicon-doped $\beta$-Ga₂O₃ epitaxial films, whose donors are a few tens of meV deep. An acceptor density of $10^{15}$ cm⁻³ is a plausible value for such a film; $10^{12}$ cm⁻³ was chosen only to make the plateau visible. For the plausible value the model gives a freeze-out slope near $E_d$ only below about 40 K, where $n\ll N_A$. Above that the slope falls quickly: a fit of $\ln(n/T^{3/2})$ gives 36 meV over 40–60 K and 23 meV over 50–100 K, which could be mistaken for a half slope. Data in that range must be fitted with (5), not with a straight line. Two assumptions need particular care in a real film. Donor interactions can shift and spread the level; the 3 meV found above is a rough scale for this, not a computed shift. A thin film is also not neutral throughout: a surface barrier of 1 V empties a layer 350 nm deep at $N_D-N_A=9\times10^{15}$ cm⁻³. A film thinner than this has no neutral region to which (4) could apply, and in a thicker one the depleted layer must be subtracted before a sheet density is converted to $n$.

The same statistics hold for hydrogen where it acts as an isolated single donor with a sharp level, provided its concentration and bonding do not change during the measurement.

A disordered oxide with a broad spread of donor and tail levels is outside the result. Suppose the levels are spread continuously but still do not interact. At $T=0$ the electrons fill the deepest levels first, and with compensation $\mu$ stops at the boundary between filled and empty ones. By (12), if $T\,d\mu/dT\to0$, the low-temperature slope is the depth of that boundary. It then depends on how many electrons there are, and in general it is neither the mean donor depth nor half of it.

The numerical output below lists the densities and slopes of the example at 20, 30, 40 and 50 K.

## Calculated quantities

```
mass 0.28 m_e, permittivity 10.0, g = 2
Ed = 40.0 meV, Nd = 1.0e+16 cm^-3
count: 200000 donors, 0 acceptors, n1 = 5: mean n 997.249, law 997.503
count: 200000 donors, 20000 acceptors, n1 = 5: mean n 44.886, law 44.888
worst relative error, 15-60 K: n 4.2e-04, Ea 2.6e-04
T (K), kT (meV), Nc (cm^-3), n1 (cm^-3):
  20  1.723  6.400e+16  2.664e+06
  30  2.585  1.176e+17  1.121e+10
  40  3.447  1.810e+17  8.259e+11
  50  4.309  2.530e+17  1.176e+13
Na (cm^-3), T (K), n (cm^-3), s, Ea (meV), full solution:
  0e+00  20  1.632e+11  0.500  21.29
  0e+00  30  1.058e+13  0.500  21.93
  0e+00  40  9.046e+13  0.498  22.48
  0e+00  50  3.370e+14  0.491  22.83
  1e+12  20  2.597e+10  0.975  41.53
  1e+12  30  1.009e+13  0.523  22.96
  1e+12  40  8.996e+13  0.500  22.61
  1e+12  50  3.364e+14  0.492  22.86
  1e+15  20  2.398e+07  1.000  42.59
  1e+15  30  1.009e+11  1.000  43.87
  1e+15  40  7.372e+12  0.992  44.81
  1e+15  50  9.553e+13  0.911  42.31
fit 25-40 K, slope (meV) of ln n, ln(n/T^0.75), ln(n/T^1.5):
  Na 0e+00 cm^-3: 21.99  19.98  17.96
  Na 1e+12 cm^-3: 23.21  21.20  19.18
  Na 1e+15 cm^-3: 44.00  41.98  39.97
mu at 15 K, Na 1e15 cm^-3: -38.06 meV
mu at 15 K, Na 0: -21.37 meV
Na 1e+12 cm^-3: s=1/2 at 40.59 K, n 9.899e+13 cm^-3
  ds/dln n -0.0050; s 0.55 to 0.45 from 27.5 to 73.5 K
Na 1e+15 cm^-3: s=1/2 at 82.91 K, n 2.161e+15 cm^-3
  ds/dln n -0.1581; s 0.55 to 0.45 from 76.1 to 90.8 K
n = Na = 1e12 cm^-3 at 24.21 K, s = 0.667
donor radius 1.89 nm, hydrogenic depth 38.1 meV
donor spacing 46.4 nm, Coulomb energy 3.10 meV
n at 40 K, Na 1e15, if Ed falls by that: x 2.43
rough Mott density 2.3e+18 cm^-3
hopping exponent 42.4, rough crossover 10.1 K
n/Nc at 50 K, Na 0: 1.3e-03
excited/ground weight: 40 K 6.6e-04, 300 K 1.25
field lowering at 10 V/cm: 0.76 meV
depletion width at 1 V, Na 1e15 cm^-3: 350 nm
mobility ~ T^1.5 adds at 32 K: 4.14 meV
10% larger mass: n (Na 1e15) up by 15.4 %
n/(Nd-Na) at 300 K, Na 1e15: 0.976; with n=2 shell 0.948
```
